# Why a defective subpopulation gives a plateau and competing Weibull modes do not

**Q:** I stress thin-oxide capacitors at constant voltage and record the breakdown times. In one lot about 2% fail early, then almost nothing happens for nearly two decades in time, and then the rest fail. I would have said "two failure modes, early and late". Does that description explain the flat part?

**A:** It leaves out what matters: which devices can suffer the early mode. Let $F(t)$ be the fraction failed, $S=1-F$ the fraction surviving, and $H=-\ln S$ the cumulative hazard. A Weibull mode with scale time $\eta$ and shape parameter $\beta$ has
$$H=(t/\eta)^\beta .$$
A Weibull plot shows $\ln H$ against $\ln t$, so a single mode is a straight line of slope $\beta$.

Suppose first that a fraction $p$ of the devices carries a defect with Weibull life $(\eta_e,\beta_e)$, and that every device, defective or not, also has an intrinsic mode $(\eta_i,\beta_i)$. The two lifetimes are independent within a device. A sound device survives with probability $S_i$, a defective one with probability $S_iS_e$. Averaging over the population, with $S_e=1-F_e$,
$$S=(1-p)S_i+pS_iS_e=S_i\,(1-pF_e).$$
Taking $-\ln$ turns the product into a sum:
$$H=H_i+H_d,\qquad H_d=-\ln(1-pF_e).$$
Since $F_e$ cannot exceed 1, $H_d$ cannot exceed
$$\lambda=-\ln(1-p).$$
The defect contribution has a ceiling. If it is reached while $H_i$ is still much smaller than $\lambda$, then $H\approx\lambda$ and $F\approx p$ until the intrinsic mode arrives. That is your flat part.

**Q:** But a defect keeps degrading. If $\beta_e>1$, its failure rate rises with time. Why do the failures stop?

**A:** Because the defective devices run out. Among the survivors at time $t$, the defective share is
$$\pi=\frac{pS_iS_e}{S_i(1-pF_e)}=\frac{pS_e}{1-pF_e}.$$
Let $h_e$ be the hazard rate of the defect in a device that has it, so that $dF_e/dt=S_eh_e$. Differentiating $H_d$ gives the rate seen in the population:
$$h_d=\frac{dH_d}{dt}=\frac{p\,S_eh_e}{1-pF_e}=\pi h_e .$$
The factor $h_e$ may rise, but $\pi$ eventually falls faster as the defective devices run out.

Take $p=0.02$, $\beta_e=1.5$ and $\eta_e=10$ s. Between 5 s and 30 s, the hazard of a surviving defective device rises from 0.106 to 0.260 s$^{-1}$. The population's defect hazard falls from $1.5\times10^{-3}$ to $2.9\times10^{-5}$ s$^{-1}$.

**Q:** How flat is the plateau, and how long does it last?

**A:** Choose a small tolerance $\varepsilon\le1/e$. Let the window start when a fraction $1-\varepsilon$ of the defects has acted, $F_e=1-\varepsilon$, which means $(t_a/\eta_e)^{\beta_e}=\ln(1/\varepsilon)$. Let it end when $H_i=\varepsilon\lambda$. Then
$$t_a=\eta_e[\ln(1/\varepsilon)]^{1/\beta_e},\qquad t_b=\eta_i(\varepsilon\lambda)^{1/\beta_i}.$$

For the slope, write $u=(t/\eta_e)^{\beta_e}$. Then $S_e=e^{-u}$, $th_e=\beta_eu$ and $t\,dH_i/dt=\beta_iH_i$, so
$$s=\frac{d\ln H}{d\ln t}=\frac{t\,dH/dt}{H}=\frac{\pi\beta_eu+\beta_iH_i}{H_d+H_i}.$$
Each part can be bounded inside the window:

- Here $u\ge\ln(1/\varepsilon)\ge1$, where $ue^{-u}$ decreases with $u$. Hence $ue^{-u}\le\varepsilon\ln(1/\varepsilon)$. With $1-pF_e\ge1-p$, the first term of the numerator is at most $p\beta_e\varepsilon\ln(1/\varepsilon)/(1-p)$.
- The second term is at most $\beta_i\varepsilon\lambda$.
- Since $-\ln(1-x)\ge x$, the denominator is at least $pF_e\ge p(1-\varepsilon)$.

Dividing,
$$s\le\frac{\varepsilon}{1-\varepsilon}\left[\frac{\beta_e\ln(1/\varepsilon)}{1-p}+\frac{\beta_i\lambda}{p}\right].$$
For given $p$ and shape parameters, this bound vanishes like $\varepsilon\ln(1/\varepsilon)$ as $\varepsilon\to0$. Larger shape parameters raise the bound, so guaranteeing the same flatness through it takes a smaller $\varepsilon$.

Now add an intrinsic mode with $\beta_i=5$ and $\eta_i=10^4$ s, and take $\varepsilon=0.01$. With $\lambda=0.0202$,
$$t_a=10\,(\ln100)^{1/1.5}=27.7\ \text{s},\qquad t_b=10^4(0.01\times0.0202)^{1/5}=1824\ \text{s}.$$
Over this factor of about 66 in time, $F$ goes only from 0.0198 to 0.0202. The largest slope in the window is 0.070, below the bound of 0.122.

**Q:** Now let every device have both modes. Why can't the early one saturate in the same way?

**A:** There is no group of susceptible devices to use up: every survivor still carries both modes, and the cumulative hazard of a Weibull mode grows without limit. Take identical devices with independent modes 1 and 2. Survival requires escaping both, so $S=S_1S_2$ and
$$H=H_1+H_2=(t/\eta_1)^{\beta_1}+(t/\eta_2)^{\beta_2}.$$
Neither term has a ceiling. Because $t\,dH_k/dt=\beta_kH_k$, the slope is
$$s=w_1\beta_1+w_2\beta_2,\qquad w_k=H_k/H,\qquad w_1+w_2=1.$$
This is a weighted average of the two shape parameters, so it cannot fall below the smaller one, $\beta_{\min}$. Integrating $s\ge\beta_{\min}$ over $\ln t$ gives
$$\frac{H(t_2)}{H(t_1)}\ge\left(\frac{t_2}{t_1}\right)^{\beta_{\min}} .$$
This limits the data themselves, not just their appearance on Weibull axes. While few devices have failed, $F\approx H$, so $F$ must grow by nearly the same factor. The levelling of $F$ near 1 is merely the end of the sample.

**Q:** Then what does the change from one mode to the other look like?

**A:** It is an upward bend. From $w_1=H_1/H$,
$$\frac{dw_1}{d\ln t}=w_1(\beta_1-s)=w_1w_2(\beta_1-\beta_2),$$
where the last step uses $\beta_1-s=(1-w_1)\beta_1-w_2\beta_2=w_2(\beta_1-\beta_2)$. Writing $s=\beta_2+w_1(\beta_1-\beta_2)$ and differentiating,
$$\frac{ds}{d\ln t}=w_1w_2(\beta_1-\beta_2)^2\ge0 .$$
The slope can only rise. The shallow mode dominates first and the steep one later. A plateau preceded by a rising section needs the slope to fall first, which this model forbids.

The centre of the bend is where $H_1=H_2$, that is, $\beta_1\ln(t_x/\eta_1)=\beta_2\ln(t_x/\eta_2)$. Collecting $\ln t_x$,
$$\ln t_x=\frac{\beta_2\ln\eta_2-\beta_1\ln\eta_1}{\beta_2-\beta_1}.$$
Inserting this into $\ln H_1=\beta_1(\ln t_x-\ln\eta_1)$ gives the hazard of each mode there:
$$H_1=H_2=\left(\frac{\eta_2}{\eta_1}\right)^{\beta_1\beta_2/(\beta_2-\beta_1)} .$$
For $\beta_1<\beta_2$ the exponent is positive, so the knee lies at a low failure fraction only if $\eta_1$ exceeds $\eta_2$ by enough to make this power small. With one shape parameter held fixed, bringing the other closer to it makes the exponent larger and the excess needed smaller.

Keep the intrinsic mode as mode 2, and give every device a mode 1 with $\beta_1=1.5$ and $\eta_1=6\times10^4$ s. Each hazard at the knee is $(1/6)^{7.5/3.5}=0.0215$, so $F=1-e^{-2\times0.0215}=0.042$, at $t_x=4640$ s. The slope is 1.50 at $0.1t_x$, 3.25 at $t_x$ and 4.93 at $3t_x$. Between the same times $t_a$ and $t_b$ as before, $H$ grows by a factor of 555; the guaranteed minimum is 535. With the defective subpopulation, it grew by a factor of 1.02.

**Q:** You changed the early mode's scale time between the two examples. Is it really the restriction to a few devices that makes the difference?

**A:** That can be tested by keeping both lifetime distributions fixed and changing only who has the early mode. In a simulation of two million devices, 2.00% had failed by 200 s when 2% carried the defect. When every device carried it, all had failed to the printed precision. In the formula, $p\to1$ sends the ceiling $\lambda$ to infinity.

A second comparison matches the first failures instead. For $t\ll\eta_e$ the defect contributes $H_d\approx p(t/\eta_e)^{\beta_e}$. A mode in every device gives the same early line if
$$\eta_1=\eta_e\,p^{-1/\beta_e}=10\times0.02^{-1/1.5}=135.7\ \text{s}.$$
By 200 s it predicts $F=1-\exp[-(200/135.7)^{1.5}]=0.83$, the intrinsic part being negligible, whereas the subpopulation has stopped at 0.02. In a lot of ordinary size, failures recorded well before $\eta_e$ therefore cannot tell you which model applies. The difference appears once the defective devices run out, which in a lot of 100 usually takes only a few failures.

**Q:** So is it important that the subpopulation is small?

**A:** Its size sets the height of the plateau, but smallness does not create it. The factor $1/(1-p)$ in the slope bound grows slowly at first and sharply as $p$ nears 1. With $\varepsilon=0.01$ the largest slope in the window is 0.07 for $p=0.02$, 0.10 for $p=0.5$, 0.26 for $p=0.9$ and 0.87 for $p=0.99$, so close to 1 the window is flat only for a much smaller $\varepsilon$. The window exists if $t_a<t_b$, or
$$\frac{\eta_i}{\eta_e}>[\ln(1/\varepsilon)]^{1/\beta_e}(\varepsilon\lambda)^{-1/\beta_i}.$$
A smaller $p$ means a smaller $\lambda$ and a larger required separation, because the intrinsic tail overtakes a low plateau sooner. With the shape parameters and $\varepsilon$ held fixed, the required ratio is 15 for $p=0.02$ and 44 for $p=10^{-4}$.

At a ratio of 10, the smallest slope is 0.32 for $p=0.02$, a visible shoulder, but 1.25 for $p=10^{-4}$. At a ratio of 2 with $p=0.02$ it is 1.45, and the plateau has gone.

**Q:** How close is this to a real oxide?

**A:** The intrinsic values are rough ones for 7 nm thermal SiO$_2$ at 10 MV/cm and room temperature, with capacitors of 0.02 cm$^2$; those of the early modes are illustrative. The implied defect density is $\lambda/\text{area}=1.01$ cm$^{-2}$; a mature process may lie well below that. One assumption that matters is that all defects share one scale time. Suppose a defect acts like local thinning, and life falls as $\exp(-\gamma E)$ with a rough $\gamma=3$ cm/MV. Then $\eta_i/\eta_e=1000$ requires an extra field of $\ln(1000)/3=2.30$ MV/cm, equivalent to 1.31 nm of thinning if the small area of the weak spot is ignored. A smaller area lives longer: if life scales as area$^{-1/\beta_i}$, a spot of 1 µm$^2$ needs about 1.7 nm, and with $\beta_e$ in place of $\beta_i$ about 2.5 nm. The last value implies a local field of 15.5 MV/cm, so far above the 10 MV/cm stress that it is an extrapolation of the life law, not a reliable estimate. The field law matters too: a life varying as $\exp(G/E)$, with the same slope at 10 MV/cm, would raise the 1.31 nm to 1.6 nm. Keeping the simpler estimate, if the thinning varies about 1.31 nm with a standard deviation of 0.3 nm, $H$ grows by a factor of 1.35 across the window instead of 1.02; for 0.6 nm the factor is 1.49. In these two cases the plateau is tilted but not lost: the smallest slope is 0.009 in the first and 0.053 in the second. It can be lost if slight thinning is the most common: for an exponential distribution with a mean of 0.5 nm, $H$ grows by a factor of 4.9 across the window. A 1% standard deviation of thickness between devices brings $t_b$ forward from 1824 s to about 1450 s (1457 s if the field change is linearised in the thickness, 1442 s if it is not). With 3%, $H$ grows by a factor of about 4 across the original window: 4.2 if the field is not linearised and both modes shift by the same factor, and between 3.3 and 4.6 under other reasonable choices for the field and for the shift of the defect mode. By comparison, the Fowler–Nordheim current estimated with a 3.1 eV barrier and an oxide mass of $0.42\,m_e$ drops 7.6 mV across an assumed 100 $\Omega$ series resistance and changes the life by about 3%. This estimate depends exponentially on both inputs: an oxide mass of $0.5\,m_e$ gives 0.7 mV and 0.3%, while 3.0 eV with $0.40\,m_e$ gives 46 mV and 22%.

**Q:** Does thickness variation also affect your rule that the competing-mode slope only rises?

**A:** Yes, since the rule assumed identical devices. With the same 1% variation shifting both modes together, the slope in the knee example climbs to 3.6 and then falls to 2.1 at $F=0.9$ (3.5 and 2.2 if the field change is not linearised in the thickness). Between $F=10^{-5}$ and $F=0.9$ it stays at about 1.5 or more, so this spread bends the curve without making a plateau. A spread that splits the devices into well-separated weak and strong groups could make one.

**Q:** If I see a plateau, may I conclude that I have a defective subpopulation?

**A:** You may exclude two independent Weibull modes in identical devices, provided the flatness is statistically established and the smaller shape parameter is not close to zero. Over one decade $H$ need grow only by $10^{\beta_{\min}}$, which looks flat if $\beta_{\min}$ is tiny. You cannot exclude a non-Weibull mode, present in every device, whose cumulative hazard equals $H_d(t)$ and so levels off at $\lambda$. Together with the intrinsic mode it gives the same $F(t)$, so separating the two takes physical evidence, such as locating the defects.

Sample size matters too. With $p=0.02$, a set of 100 devices has a probability of $0.98^{100}=0.13$ of containing no defective one. With 1000 devices you expect 20, and the plateau height still has a relative standard deviation of 22%.

Changing the area tests whether the early failures come from independently scattered weak spots. It does not separate the two explanations above, because a mode in every device with a hazard proportional to area scales in the same way. If defects are scattered independently, a capacitor ten times larger survives only if all ten parts survive, so its plateau should rise to $1-0.98^{10}=0.18$, provided the intrinsic contribution is still negligible. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
defective fraction p: 0.02
early mode beta_e: 1.5
early mode eta_e: 10 s
intrinsic beta_i: 5
intrinsic eta_i: 10000 s
oxide thickness: 7 nm
oxide field: 10 MV/cm
capacitor area: 0.02 cm2
hazard ceiling lambda: 0.02020
defect density lambda/area: 1.01 cm^-2
tolerance eps: 0.01
window start t_a: 27.68 s
window end t_b: 1824 s
F at t_a: 0.01980
F at t_b: 0.02020
largest slope in window: 0.07048
bound on slope in window: 0.1222
smallest slope, subpopulation: 1.1e-08
defective share of survivors, 10 s: 0.00745
same, simulated: 0.00740
hazard of a defective device, 5 s: 0.1061 1/s
population defect hazard, 5 s: 0.001498 1/s
hazard of a defective device, 30 s: 0.2598 1/s
population defect hazard, 30 s: 2.936e-05 1/s
simulated F at 200 s, p = 0.02: 0.02000
simulated F at 200 s, mode in all: 1.00000
plateau for ten times the area: 0.1829
knee example eta_1: 60000 s
knee time t_x: 4640 s
hazard of each mode at knee: 0.0215
F at knee: 0.0421
two-mode slope at 0.1 t_x: 1.501
two-mode slope at 1 t_x: 3.25
two-mode slope at 3 t_x: 4.927
H(t_b)/H(t_a), subpopulation: 1.02
H(t_b)/H(t_a), two modes: 555.4
guaranteed minimum, two modes: 535
matched competing eta_1: 135.7 s
matched competing F at 200 s: 0.8328
eta ratio needed, p = 0.02: 15.17
eta ratio needed, p = 0.0001: 43.87
min slope, eta ratio 2, p = 0.02: 1.454
min slope, eta ratio 10, p = 0.02: 0.3195
min slope, eta ratio 10, p = 0.0001: 1.246
field factor gamma (rough): 3 cm/MV
equivalent thinning; local field: 1.31 nm; 12.30 MV/cm
thinning sd 0.3 nm: min slope: 0.009361 ; H growth 1.345
thinning sd 0.6 nm: min slope: 0.05268 ; H growth 1.494
t_b with 1% thickness sd: 1457 s
two modes, 1% sd: min slope: 1.5 ; at F=0.9 2.122
two modes, 1% sd: max slope: 3.568
multiple defects, change of H_d: 1.01 %
defectives without intrinsic mode, dF: 3.9e-17
chance of no defective in 100: 0.1326
plateau height sd, 1000 devices: 22.14 %
tunnel current: 0.003798 A/cm2; to eta_i 38 C/cm2
drop in 100 ohm: 7.597 mV; life change 3.3 %
```
